# Collision and Binding of S-Wave S-Matrix Poles in a Square Well: a numerical check

```python
"""
Poles of the s-wave S-matrix of an attractive spherical square well.
Result under test: for n >= 1 a mirror pair of complex poles collides at
beta = -i when A = sqrt(1 + t_n^2), tan(t_n) = t_n; it turns into two virtual
states, one of which binds at A = (n + 1/2) pi. The n = 0 pole is always alone.
Symbols: beta = k a (k: outside wave number, a: radius),
A = a sqrt(2 m V0)/hbar (well strength), alpha^2 = beta^2 + A^2.
Lengths are in units of a, energies in units of hbar^2/(2 m a^2).
"""
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy import constants as const

# ---------- independent road 1: outgoing-wave boundary problem ----------
# -u'' - A^2 u = beta^2 u on (0,1), u(0) = 0, u'(1) = i beta u(1),
# projected on polynomials r P_j(2r-1): a quadratic eigenproblem in beta.
SIZE = 32
nodes, weights = np.polynomial.legendre.leggauss(80)
r = (nodes + 1) / 2
w = weights / 2
norms = np.sqrt(2 * np.arange(SIZE) + 1)
P = np.polynomial.legendre.legvander(nodes, SIZE - 1)
dP = np.array([np.polynomial.legendre.legval(
    nodes, np.polynomial.legendre.legder(np.eye(SIZE)[j]))
    for j in range(SIZE)]).T
phi = r[:, None] * P * norms
dphi = (P + 2 * r[:, None] * dP) * norms
overlap = phi.T @ (w[:, None] * phi)
inv_chol = np.linalg.inv(np.linalg.cholesky(overlap))
kinetic = inv_chol @ (dphi.T @ (w[:, None] * dphi)) @ inv_chol.T
edge = inv_chol @ norms
surface = np.outer(edge, edge)


def numeric_poles(A):
    one = np.eye(SIZE)
    companion = np.block([[np.zeros((SIZE, SIZE)), one],
                          [kinetic - A**2 * one, -1j * surface]])
    beta = np.linalg.eigvals(companion)
    return beta[np.abs(beta) < 20]


def nearest(A, target):
    beta = numeric_poles(A)
    return beta[np.argmin(np.abs(beta - target))]


# ---------- independent road 2: integration of the radial equation ----------
def integrate(q2, r0, r1, u, du):
    n = len(q2)
    start = np.concatenate([u, du]).astype(complex)
    sol = solve_ivp(lambda s, y: np.concatenate([y[n:], -q2 * y[:n]]),
                    (r0, r1), start, method="DOP853", rtol=1e-11, atol=1e-12)
    return sol.y[:n, -1], sol.y[n:, -1]


def inside(A, beta):
    beta = np.atleast_1d(np.asarray(beta, dtype=complex))
    return integrate(beta**2 + A**2, 0, 1,
                     np.zeros(len(beta)), np.ones(len(beta)))


def numeric_S(A, beta):
    """Read S from the wave at r = 3, well outside the potential."""
    u, du = inside(A, beta)
    u, du = integrate(np.array([beta**2 + 0j]), 1, 3, u, du)
    incoming = (u - du / (1j * beta)) / 2 * np.exp(3j * beta)
    outgoing = (u + du / (1j * beta)) / 2 * np.exp(-3j * beta)
    return (-outgoing / incoming)[0]


def winding(A, sign, center=-1j, radius=0.5):
    """Zeros of u'(1) + sign*i*beta*u(1) inside a circle."""
    beta = center + radius * np.exp(1j * np.linspace(0, 2 * np.pi, 241))
    u, du = inside(A, beta)
    phase = np.unwrap(np.angle(du + sign * 1j * beta * u))
    return (phase[-1] - phase[0]) / (2 * np.pi)


# ---------- independent road 3: Hamiltonian in a large box ----------
def box_levels(A, length=12.0, size=800):
    n = np.arange(1, size + 1)
    well = (np.sinc((n[:, None] - n) / length)
            - np.sinc((n[:, None] + n) / length)) / length
    return np.linalg.eigvalsh(np.diag((n * np.pi / length)**2) - A**2 * well)


# ---------- derived formulas ----------
tangent_root = {n: brentq(lambda x: np.sin(x) - x * np.cos(x),
                          n * np.pi, (n + 0.5) * np.pi, xtol=1e-14)
                for n in range(1, 8)}
A_collide = {n: np.sqrt(1 + t**2) for n, t in tangent_root.items()}
A_bind = {n: (n + 0.5) * np.pi for n in range(0, 8)}


def x_of_z(z, n):
    return brentq(lambda x: np.tan(x) - x * np.tanh(z) / z,
                  n * np.pi, tangent_root[n], xtol=1e-14)


def complex_pole(A, n):
    """Right-hand member of pair n, for A below the collision."""
    def mismatch(z):
        x = x_of_z(z, n)
        return np.log(x / (abs(np.sin(x)) * np.cosh(z)) / A)
    z = brentq(mismatch, 1e-4, 60, xtol=1e-13)
    x = x_of_z(z, n)
    return x * np.tanh(z) - 1j * z / np.tanh(z)


def axis_pole(A, n, upper=True):
    """Pole on the imaginary axis, from real alpha in (n pi, (n+1) pi)."""
    if n == 0:
        low, high = 1e-6, np.pi
    elif upper:
        low, high = tangent_root[n], (n + 1) * np.pi
    else:
        low, high = n * np.pi, tangent_root[n]
    alpha = brentq(lambda s: s - A * abs(np.sin(s)), low, high, xtol=1e-14)
    return -1j * alpha / np.tan(alpha)


def lone_pole(A):
    """The n = 0 pole at any A except A = 1."""
    if A > 1:
        return axis_pole(A, 0)
    g = brentq(lambda s: np.sinh(s) / s - 1 / A, 1e-6, 50, xtol=1e-14)
    return -1j * g / np.tanh(g)


def velocity(A, beta):
    return (1j * beta - A**2) / (A * (beta + 1j))


# ---------- tests ----------
# S-matrix formula against the integrated wave
for A, beta in [(1.3, 0.7), (4.65, 0.2), (6.0, 2.5)]:
    alpha = np.sqrt(beta**2 + A**2)
    L = alpha / np.tan(alpha)
    S = np.exp(-2j * beta) * (L + 1j * beta) / (L - 1j * beta)
    assert abs(S - numeric_S(A, beta)) < 1e-7
S_threshold = numeric_S(A_bind[1], 1e-3)
S_generic = numeric_S(4.0, 1e-3)
assert abs(S_threshold + 1) < 1e-2 and abs(S_generic - 1) < 1e-2

# derived pole positions against the boundary problem
for n in (1, 2):
    for A in (0.5, 1.0, 2.0, 3.0, 4.0, 4.5, 4.6):
        b = complex_pole(A, n)
        assert abs(nearest(A, b) - b) < 1e-5
for A in (4.65, 4.7, 4.8, 5.0, 7.0):
    for upper in (True, False):
        b = axis_pole(A, 1, upper)
        assert abs(nearest(A, b) - b) < 1e-5
for A in (0.5, 0.9, 1.2, 1.5, 2.0, 5.0):
    assert abs(nearest(A, lone_pole(A)) - lone_pole(A)) < 1e-5

# census of complex poles: one pair per n until its collision, all below -i
highest = -np.inf
for A in np.arange(0.5, 12.01, 0.5):
    beta = numeric_poles(A)
    beta = beta[beta.real > 1e-3]
    alpha = np.sqrt(beta**2 + A**2)
    found = []
    for b, al in zip(beta, alpha):
        n = int(al.real // np.pi)
        z = abs(al.imag)
        assert n >= 1 and b.imag < -1
        assert abs(-b.imag - z / np.tanh(z)) < 1e-4
        assert abs(b.real - al.real * np.tanh(z)) < 1e-4
        if n in tangent_root:
            assert al.real < tangent_root[n]
        found.append(n)
        highest = max(highest, b.imag)
    expected = [n for n in range(1, 5) if A_collide[n] > A]
    assert sorted(n for n in found if n <= 4) == expected


# number of virtual and bound poles on the imaginary axis
def axis_count(A):
    beta = numeric_poles(A)
    beta = beta[np.abs(beta.real) < 1e-5]
    return int(np.sum(beta.imag < 0)), int(np.sum(beta.imag > 0))


assert axis_count(0.5) == (1, 0) and axis_count(1.5) == (1, 0)
assert axis_count(1.6) == (0, 1) and axis_count(4.55) == (0, 1)
assert axis_count(4.65) == (2, 1) and axis_count(4.8) == (1, 2)

# order of the pole at -i: double at the collision, simple at A = 1
order_collision = winding(A_collide[1], -1)
order_lone = winding(1.0, -1)
assert abs(order_collision - 2) < 1e-6 and abs(order_lone - 1) < 1e-6
assert abs(winding(A_collide[1], +1)) < 1e-6
assert abs(winding(1.0, +1)) < 1e-6
assert np.sum(np.abs(numeric_poles(A_collide[1]) + 1j) < 1e-3) == 2

# equation of motion against finite differences of numerical poles
for A, b in [(3.0, complex_pole(3.0, 1)), (4.65, axis_pole(4.65, 1)),
             (4.65, axis_pole(4.65, 1, False)), (0.7, lone_pole(0.7))]:
    h = 1e-4
    slope = (nearest(A + h, b) - nearest(A - h, b)) / (2 * h)
    assert abs(slope / velocity(A, b) - 1) < 1e-3
h = 1e-3
slope_lone = (nearest(1 + h, -1j) - nearest(1 - h, -1j)) / (2 * h)
assert abs(slope_lone - 2j) < 1e-3
slope_zero = (nearest(A_bind[1] + h, 0) - nearest(A_bind[1] - h, 0)) / (2 * h)
assert abs(slope_zero / (1j * A_bind[1]) - 1) < 1e-2

# square-root law on both sides of the collision; half the separation is
# used, so that the correction is linear in the small step
law = 2 * tangent_root[1]**2 / A_collide[1]
measured_law = []
for step in (-1e-3, 1e-3):
    beta = numeric_poles(A_collide[1] + step)
    two = beta[np.argsort(np.abs(beta + 1j))[:2]]
    measured_law.append((-((two[0] - two[1]) / 2)**2 / step).real)
    assert abs(measured_law[-1] / law - 1) < 1e-2

# start of the track: logarithmic approach to Re beta = pi as A -> 0
mp.mp.dps = 40
tiny = mp.mpf("1e-12")


def entire_condition(b):
    al = mp.sqrt(b * b + tiny**2)
    return mp.cos(al) - 1j * b * mp.sin(al) / al


early = complex(mp.findroot(entire_condition,
                            mp.mpc(complex_pole(1e-12, 1))))
assert abs(early.real * (1 + 1 / early.imag) / np.pi - 1) < 1e-3

# a virtual state is no level; after the crossing a true level exists
levels_virtual = box_levels(4.65)
levels_bound = box_levels(5.0)
assert np.sum(levels_virtual < 0) == 1 and np.sum(levels_bound < 0) == 2
kappa = axis_pole(5.0, 1).imag
assert abs(levels_bound[1] + kappa**2) < 1e-4

# scattering length close to binding: -1/y with relative error y/2
for gap in (1e-2, 1e-3):
    A = A_bind[1] - gap
    u, du = inside(A, 1e-9)
    length = (1 - u / du)[0].real
    y = -nearest(A, 0).imag
    assert abs((-1 / y) / length - 1 - y / 2) < y**2
u, du = inside(4.7, 1e-9)
scatt_length = (1 - u / du)[0].real
y_near = -axis_pole(4.7, 1).imag

# lower virtual state goes down without return
sink = [-nearest(A, axis_pole(A, 1, False)).imag for A in (4.65, 5, 7, 12)]
assert np.all(np.diff(sink) > 0) and sink[-1] / 12 > 0.95

# width of the virtual window, in A and in depth
for n in range(2, 8):
    width = A_bind[n] - A_collide[n]
    assert abs(width * (2 * n + 1) * np.pi - 1) < 0.03
    assert abs(A_bind[n]**2 - A_collide[n]**2 - 1) < 0.03

# ---------- worked example ----------
print("Pole positions beta = k a (dimensionless)")
print("pair n=1, right-hand member, before the collision:")
for A in (1.0, 2.0, 3.0, 4.0, 4.5, 4.6):
    b = complex_pole(A, 1)
    print(f"  A={A:.2f}: Re={b.real:.4f} Im={b.imag:.4f}"
          f" Re(beta^2)={(b * b).real:.4f}")
print(f"A=1e-12: Re={early.real:.4f} Im={early.imag:.4f}")
print("n=1 after the collision, Im beta of upper and lower pole:")
for A in (4.65, 4.7, 4.8, 5.0):
    print(f"  A={A:.2f}: upper={axis_pole(A, 1).imag:.4f}"
          f" lower={axis_pole(A, 1, False).imag:.4f}")
print(f"lower pole at A=12: Im beta={-sink[-1]:.4f}")
print("lone n=0 pole, Im beta:")
for A in (0.5, 0.9, 1.2, 1.5, 2.0):
    print(f"  A={A:.2f}: {lone_pole(A).imag:.4f}")
print(f"lone pole at A=1: Im beta={nearest(1.0, -1j).imag:.6f}")
print(f"its slope d(Im beta)/dA at A=1: {slope_lone.imag:.4f}")
print("n, root of tan t=t, A collision, A binding, window in A, in A^2:")
for n in (1, 2, 3):
    print(f"  {n} {tangent_root[n]:.5f} {A_collide[n]:.5f} {A_bind[n]:.5f}"
          f" {A_bind[n] - A_collide[n]:.5f}"
          f" {A_bind[n]**2 - A_collide[n]**2:.5f}")
print(f"pole order at -i: collision {order_collision:.3f},"
      f" A=1 {order_lone:.3f}")
print(f"square-root law coefficient: formula {law:.4f}")
print(f"  numerical: before {measured_law[0]:.4f},"
      f" after {measured_law[1]:.4f}")
print(f"slope at zero, n=1: numerical {slope_zero.imag:.4f}")
print(f"highest Im beta of complex poles on the A grid: {highest:.4f}")
print(f"Re S at ka=0.001: A=3pi/2 {S_threshold.real:.5f},"
      f" A=4 {S_generic.real:.5f}")
print(f"A=4.70: scattering length/a={scatt_length:.3f},"
      f" -1/y={-1 / y_near:.3f}")
print(f"A=5 second level, units hbar^2/(2ma^2): pole {-kappa**2:.5f},"
      f" box {levels_bound[1]:.5f}")
radius_m = 1e-9
unit_eV = const.hbar**2 / (2 * const.m_e * radius_m**2) / const.e
print(f"free electron, a={radius_m * 1e9:.1f} nm:"
      f" energy unit={unit_eV:.6f} eV")
print(f"  V0 first binding (n=0): {A_bind[0]**2 * unit_eV:.4f} eV")
print(f"  V0 collision (n=1): {A_collide[1]**2 * unit_eV:.4f} eV")
print(f"  V0 binding (n=1): {A_bind[1]**2 * unit_eV:.4f} eV")
print(f"  A=5: V0={25 * unit_eV:.4f} eV,"
      f" second level={-kappa**2 * unit_eV:.5f} eV")
print("done: every assertion held")
```

Printed output:

```
Pole positions beta = k a (dimensionless)
pair n=1, right-hand member, before the collision:
  A=1.00: Re=4.1200 Im=-2.3012 Re(beta^2)=11.6785
  A=2.00: Re=3.9278 Im=-1.6475 Re(beta^2)=12.7131
  A=3.00: Re=3.3618 Im=-1.3106 Re(beta^2)=9.5838
  A=4.00: Re=2.2149 Im=-1.0964 Re(beta^2)=3.7035
  A=4.50: Re=0.9462 Im=-1.0152 Re(beta^2)=-0.1354
  A=4.60: Re=0.1711 Im=-1.0005 Re(beta^2)=-0.9717
A=1e-12: Re=3.2433 Im=-31.7884
n=1 after the collision, Im beta of upper and lower pole:
  A=4.65: upper=-0.3517 lower=-1.6349
  A=4.70: upper=-0.0600 lower=-1.9124
  A=4.80: upper=0.3566 lower=-2.3013
  A=5.00: upper=0.9635 lower=-2.8552
lower pole at A=12: Im beta=-11.4989
lone n=0 pole, Im beta:
  A=0.50: -2.2340
  A=0.90: -1.2064
  A=1.20: -0.6211
  A=1.50: -0.1124
  A=2.00: 0.6380
lone pole at A=1: Im beta=-1.000000
its slope d(Im beta)/dA at A=1: 2.0000
n, root of tan t=t, A collision, A binding, window in A, in A^2:
  1 4.49341 4.60334 4.71239 0.10905 1.01588
  2 7.72525 7.78971 7.85398 0.06428 1.00551
  3 10.90412 10.94988 10.99557 0.04569 1.00278
pole order at -i: collision 2.000, A=1 1.000
square-root law coefficient: formula 8.7722
  numerical: before 8.7712, after 8.7733
slope at zero, n=1: numerical 4.7124
highest Im beta of complex poles on the A grid: -1.0152
Re S at ka=0.001: A=3pi/2 -1.00000, A=4 1.00000
A=4.70: scattering length/a=-16.173, -1/y=-16.659
A=5 second level, units hbar^2/(2ma^2): pole -0.92827, box -0.92826
free electron, a=1.0 nm: energy unit=0.038100 eV
  V0 first binding (n=0): 0.0940 eV
  V0 collision (n=1): 0.8074 eV
  V0 binding (n=1): 0.8461 eV
  A=5: V0=0.9525 eV, second level=-0.03537 eV
done: every assertion held
```
